# Distribution and Low-Failure Weibull Slope of the k-th Oxide Breakdown

## Definitions and conventions

A gate oxide of fixed area is held at constant voltage and temperature. Conducting breakdown spots appear in it one after another, and a spot, once formed, does not heal. Let $N(t)$ be the number of spots present at time $t$, and $T_k$ the time at which the $k$-th spot appears. The cumulative distribution of $T_k$ is

$$F_k(t)=P(T_k\le t),\qquad k=1,2,3,\dots \tag{1}$$

Two assumptions define the model. First, at every time $t$ the count is Poisson distributed with some mean $\Lambda(t)$:

$$P(N(t)=j)=\frac{\Lambda^j}{j!}\,e^{-\Lambda}. \tag{2}$$

Second, the first breakdown follows a Weibull law with characteristic time $\eta$ and slope $\beta>0$:

$$F_1(t)=1-\exp\!\left[-\left(\frac{t}{\eta}\right)^{\beta}\right]. \tag{3}$$

Breakdown data are drawn on a Weibull plot, whose ordinate and local slope are

$$W_k=\ln[-\ln(1-F_k)],\qquad m_k=\frac{dW_k}{d\ln t}. \tag{4}$$

For the first breakdown, (3) gives $W_1=\beta\ln(t/\eta)$, a straight line with $m_1=\beta$. The claim concerns $m_k$ for $k\ge2$: it tends to $k\beta$ as $F_k\to0$. Away from that limit the curve is not straight. The algebra contains only the dimensionless quantities $\Lambda$, $t/\eta$ and $\beta$, so it is the same in atomic units as in any others.

## Where the Poisson law comes from

Divide the oxide into $n$ equal cells that fail independently, each at most once. Let a cell survive to time $t$ with probability $e^{-\Lambda/n}$, so that it has failed with probability $p=1-e^{-\Lambda/n}$. The number of failed cells is binomial. Taking out the factor $(1-p)^n=e^{-\Lambda}$ and using $p/(1-p)=e^{\Lambda/n}-1$,

$$P_n(j)=\binom nj p^j(1-p)^{n-j}
=\binom nj\left(e^{\Lambda/n}-1\right)^j e^{-\Lambda}. \tag{5}$$

For fixed $j$ and large $n$, the binomial coefficient tends to $n^j/j!$ and the bracket to $\Lambda/n$. The powers of $n$ cancel and (2) follows. The probability of no failed cell is $e^{-\Lambda}$ for every $n$, so the first-failure law does not depend on how finely the oxide is divided.

The second breakdown does depend on it, weakly. From (5), $P_n(0)+P_n(1)=e^{-\Lambda}[1+n(e^{\Lambda/n}-1)]$. Since $n(e^{\Lambda/n}-1)=\Lambda+\Lambda^2/(2n)+\dots$, a finite cell number lowers $F_2$ by about $e^{-\Lambda}\Lambda^2/(2n)$. Relative to the low-failure value $\Lambda^2/2$ found below, this is a change of $-1/n$.

## The k-th breakdown distribution

The first breakdown has not occurred by time $t$ precisely when $N(t)=0$. Equation (2) with $j=0$ gives this event the probability $e^{-\Lambda}$, and (3) gives it $\exp[-(t/\eta)^\beta]$. Therefore

$$\Lambda(t)=\left(\frac{t}{\eta}\right)^{\beta}. \tag{6}$$

The first-failure data thus fix the only unknown function in the model.

Because spots do not heal, the $k$-th spot has appeared by time $t$ if and only if at least $k$ spots are present at $t$. The events $T_k\le t$ and $N(t)\ge k$ are the same, and

$$F_k=1-\sum_{j=0}^{k-1}P(N=j)
=1-e^{-\Lambda}\sum_{j=0}^{k-1}\frac{\Lambda^j}{j!}. \tag{7}$$

This is the required distribution, with $\Lambda$ from (6). For $k=1$ it returns (3). For $k=2$ it reads $F_2=1-(1+\Lambda)e^{-\Lambda}$.

The sum in (7) hides the behaviour at small $\Lambda$, because its leading terms cancel against the 1. Differentiation removes the cancellation:

$$\frac{dF_k}{d\Lambda}
=e^{-\Lambda}\left[\sum_{j=0}^{k-1}\frac{\Lambda^j}{j!}-\sum_{j=1}^{k-1}\frac{\Lambda^{j-1}}{(j-1)!}\right]
=\frac{\Lambda^{k-1}}{(k-1)!}\,e^{-\Lambda}. \tag{8}$$

The second sum, relabelled, runs from $j=0$ to $k-2$ and cancels all of the first sum except its last term. Since $F_k=0$ at $\Lambda=0$, integration gives

$$F_k=\int_0^{\Lambda}\frac{x^{k-1}e^{-x}}{(k-1)!}\,dx. \tag{9}$$

## The slope at low failure

Insert $e^{-x}=1-x+O(x^2)$ into (9) and integrate term by term:

$$F_k=\frac{\Lambda^k}{k\,(k-1)!}-\frac{\Lambda^{k+1}}{(k+1)(k-1)!}+\dots
=\frac{\Lambda^k}{k!}\left[1-\frac{k}{k+1}\Lambda+O(\Lambda^2)\right]. \tag{10}$$

The ordinate of the Weibull plot contains $-\ln(1-F_k)=F_k(1+F_k/2+\dots)$. For $k\ge2$ the correction $F_k/2$ is of order $\Lambda^k$, hence at most of order $\Lambda^2$. Taking the logarithm of (10) then gives

$$W_k=k\ln\Lambda-\ln k!-\frac{k}{k+1}\Lambda+O(\Lambda^2),\qquad k\ge2. \tag{11}$$

By (6), $\ln\Lambda=\beta\ln(t/\eta)$, so $d/d\ln t=\beta\,\Lambda\,d/d\Lambda$. Applied to (11), this yields

$$m_k=k\beta\left[1-\frac{\Lambda}{k+1}+O(\Lambda^2)\right],\qquad k\ge2, \tag{12}$$

and therefore

$$\lim_{F_k\to0}m_k=k\beta. \tag{13}$$

For $k=1$ the term $F_1/2\approx\Lambda/2$ is of first order and cancels the $-\Lambda/2$ from (10), in agreement with the straight line of (3).

The physical content is simple. At early times the chance of one spot is $\Lambda\propto t^\beta$. Having $k$ independent spots costs $k$ such factors, so the probability varies as $t^{k\beta}$. The factor $1/k!$ appears because the spots carry no labels. It shifts the line down by $\ln k!$ and leaves its slope alone.

## The slope at any failure level

Write $S_k=\sum_{j=0}^{k-1}\Lambda^j/j!$ and define the cumulative hazard $H$ and its derivative $h$ with respect to $\Lambda$. From (7),

$$H=-\ln(1-F_k)=\Lambda-\ln S_k,\qquad
h=\frac{dH}{d\Lambda}=1-\frac{S_{k-1}}{S_k}=\frac{\Lambda^{k-1}}{(k-1)!\,S_k}, \tag{14}$$

where $dS_k/d\Lambda=S_{k-1}$ and $S_0=0$ were used. Since $W_k=\ln H$, the slope is

$$m_k=\beta\,\frac{\Lambda h}{H}. \tag{15}$$

Two properties of $h$ bound this ratio. Dividing numerator and denominator of $h$ by $\Lambda^{k-1}$ gives

$$h=\left[(k-1)!\sum_{j=0}^{k-1}\frac{\Lambda^{\,j-k+1}}{j!}\right]^{-1}. \tag{16}$$

No exponent in the sum is positive, so the sum does not increase with $\Lambda$, and $h$ does not decrease. Hence $H=\int_0^\Lambda h(x)\,dx\le\Lambda h(\Lambda)$. On the other hand, $h/\Lambda^{k-1}=1/[(k-1)!\,S_k]$ does not increase, so $h(x)\ge h(\Lambda)(x/\Lambda)^{k-1}$ for $x\le\Lambda$. Integrating this inequality gives $H\ge\Lambda h(\Lambda)/k$. Together,

$$\beta\le m_k\le k\beta. \tag{17}$$

The upper bound is approached at low failure, by (13). At large $\Lambda$ the last term dominates $S_k$, so that $H\approx\Lambda-(k-1)\ln\Lambda+\ln(k-1)!$, while $\Lambda h\approx\Lambda-(k-1)$. Both are $\Lambda$ to leading order and $m_k\to\beta$. The approach is slow, since the correction is of relative order $\ln\Lambda/\Lambda$.

With $\beta=1.3$ the limits are 2.6 for $k=2$ and 3.9 for $k=3$. Between them and 1.3 the slopes run as follows.

| $\Lambda$ | $F_2$ | $m_2$ | $m_3$ |
|---|---|---|---|
| 0.01 | $5.0\times10^{-5}$ | 2.59 | 3.89 |
| 0.1 | $4.7\times10^{-3}$ | 2.52 | 3.80 |
| 1 | 0.264 | 2.12 | 3.11 |
| 10 | 0.9995 | 1.55 | 1.81 |

A straight line fitted to second-breakdown data around $F_2\approx0.26$ would thus have a slope near 2.1. If extended to low failure, it would overestimate the failure fraction there. A better use of such data is to solve (7) for $\Lambda$ at each measured $F_k$ and to plot $\ln\Lambda$ against $\ln t$. By (6), the model then predicts the same straight line of slope $\beta$ for every $k$.

The distribution can be compared with direct sampling. In 40 000 simulated devices of 200 cells, each cell was given a random failure time and the times were ordered. At $t=\eta$ the sampled $F_2$ was 0.2634, against 0.2642 from (7). Over four times between $0.4\eta$ and $1.6\eta$ and $k=1,2,3$, the largest difference was 0.003, comparable with the sampling error, which is at most 0.0025 (one standard error). The use of only 200 cells also shifts $F_k$, by up to 0.0025 at these times.

## Area scaling

If the area is multiplied by $r$ under the same stress, the number of cells and hence $\Lambda$ are multiplied by $r$. Since $r(t/\eta)^\beta=(r^{1/\beta}t/\eta)^\beta$, all the $F_k$ curves move along the time axis by the same factor:

$$\eta\;\to\;\eta\,r^{-1/\beta}. \tag{18}$$

At fixed time and low failure, (10) shows that $F_k$ grows as $r^k$. The weakest-link rule $1-(1-F_k)^r\approx rF_k$ therefore does not hold for $k\ge2$. The case $k=2$, $r=2$ shows what it omits. Let each half have mean $\Lambda$. Two spots in the same half contribute $2\times\Lambda^2/2=\Lambda^2$, which is the weakest-link result. One spot in each half contributes a further $\Lambda\times\Lambda=\Lambda^2$. The total $2\Lambda^2=(2\Lambda)^2/2$ is four times the value for one half.

The rule returns if failure is defined differently. Suppose a chip has $M$ equal transistors and fails when any one of them holds two spots. Each transistor has mean $\Lambda/M$, and at low failure the chip fails with probability $M(\Lambda/M)^2/2=\Lambda^2/(2M)$. The slope is still $2\beta$, but the failure fraction is $M$ times smaller than the $F_2$ that counts spots anywhere on the chip.

## Lifetime at a small failure fraction

Setting $F=\Lambda^k/k!$ and using (6) gives the time at which a small fraction $F$ has reached its $k$-th breakdown:

$$t_k(F)\approx\eta\,(k!\,F)^{1/(k\beta)}. \tag{19}$$

The bracket in (10) is below 1 at small $\Lambda$, so the true time is slightly longer. The gain from tolerating $k-1$ spots is

$$\frac{t_k}{t_1}\approx (k!)^{1/(k\beta)}\,F^{-(1-1/k)/\beta}, \tag{20}$$

which grows as the permitted failure fraction falls and is larger for small $\beta$.

## Worked example: a 2 nm gate oxide

Take an SiO$_2$ gate oxide 2.0 nm thick with $\beta=1.3$. A test capacitor of 100 µm² has $\eta=1000$ s at 2.8 V. Assume that $\eta$ varies as the voltage to the power $-44$, and that stress and use are both at 398 K. The use voltage is 1.6 V and the total gate area of the chip is 0.10 cm².

The voltage acceleration is $(2.8/1.6)^{44}=4.94\times10^{10}$, so the capacitor has $\eta=4.94\times10^{13}$ s at 1.6 V. The area ratio is $10^5$, and (18) gives for the chip

$$\eta=4.94\times10^{13}\,\text{s}\times(10^5)^{-1/1.3}=7.04\times10^{9}\,\text{s}=223\ \text{years}. \tag{21}$$

After ten years the mean number of spots is

$$\Lambda=\left(\frac{10}{223.1}\right)^{1.3}=0.0177. \tag{22}$$

Equation (7) then gives $F_1=1.75\times10^{-2}$, $F_2=1.54\times10^{-4}$ and $F_3=9.1\times10^{-7}$. The leading terms $\Lambda^k/k!$ are about 1% higher, as (10) predicts. The local slopes are 1.300, 2.585 and 3.883. The last two agree with (12): for example, $2.6\,(1-0.01766/3)=2.585$.

For a failure fraction of $10^{-4}$, the lifetimes for $k=1,2,3$ are 0.187, 8.46 and 33.8 years. The approximation (19) gives 0.187, 8.43 and 33.3 years. With area, voltage, $\eta$ and $\beta$ held fixed, counting the second spot as the failure instead of the first lengthens the lifetime by a factor of 45. This is a gain for the product only if the circuit works with one spot wherever that spot falls, which the statistics cannot decide.

## When the spots are not Poisson

**Triggered companions.** Suppose the primary spots are Poisson with mean $\Lambda$, and each has a probability $q$ of producing one companion at once. At most one spot is present if there is no primary, or if there is one primary without a companion. Hence

$$F_2=1-e^{-\Lambda}\left[1+(1-q)\Lambda\right]
=q\Lambda+\left(\tfrac12-q\right)\Lambda^2+O(\Lambda^3). \tag{23}$$

The first-breakdown law (3) is unchanged, yet for $\Lambda\ll2q$ the linear term dominates and the slope of $F_2$ returns to $\beta$. The slope $2\beta$ survives only approximately, in an intermediate regime $2q\ll\Lambda\ll1$. For $q=10^{-3}$ and $\beta=1.3$ the slope peaks at 2.51, near $\Lambda=0.055$, and does not reach 2.6. A Weibull first failure is thus not sufficient for (13); the way in which later spots follow the first matters as well. For an assumed $q=10^{-3}$, the chip of the example has $F_2$ raised by 11% and its slope lowered from 2.585 to 2.453 at ten years. At $\Lambda=10^{-6}$ the slope is 1.301.

**Spread between chips.** Let $\Lambda$ be replaced by $g\Lambda$, where $g$ is constant in time for a given chip, varies from chip to chip and has average 1. At low failure, averaging (10) gives

$$F_k\approx\langle g^k\rangle\frac{\Lambda^k}{k!}, \tag{24}$$

provided the moment is finite. The prefactor rises but the limiting slope remains $k\beta$. If $\ln g$ is normal with standard deviation $s$, unit average requires the mean of $\ln g$ to be $-s^2/2$, and $\langle g^2\rangle=e^{-s^2+2s^2}=e^{s^2}$. An assumed thickness spread of 0.02 nm, with one decade of lifetime per 0.2 nm, gives $s=1.3\times\ln10\times0.1=0.299$. With $\eta$ defined so that $g$ has unit average, this raises $F_2$ of the example by 9%. If instead the spread is centred on the nominal thickness and $\eta$ is the nominal value, $g$ has median 1, $\langle g^2\rangle=e^{2s^2}=1.20$, and the rise at ten years is 19%. Both figures hold $\beta$ fixed. In real thin oxides $\beta$ grows with thickness, so a thickness spread is not exactly a time-independent factor $g$, and it leaves the low-failure slope slightly below $k\beta$.

**Voltage drop after the first spot.** The current through the first spot lowers the voltage on the rest of the oxide. Let ageing after the first breakdown at $t_1$ proceed at a constant rate $c<1$, so that the effective age at time $t$ is $t_1+c(t-t_1)$. At low failure, $F_2$ is the probability $d\Lambda(t_1)$ of a first spot times the mean number of later spots, integrated over $t_1$. With $x=t_1/t$,

$$F_2\approx\Lambda^2\int_0^1\beta x^{\beta-1}\left\{[x+c(1-x)]^\beta-x^\beta\right\}dx. \tag{25}$$

The integral does not contain $t$, so the slope is still $2\beta$. For $c=1$ it equals $1-\tfrac12=\tfrac12$, as it must. A spot current of 10 µA through 100 ohm drops 1.0 mV, which gives $c=(1-0.001/1.6)^{44}=0.973$ and lowers $F_2$ by 3%. The effect is small only because the current is small: 1 mA through the same resistance gives $c=0.058$ and lowers $F_2$ by about 95%. These figures assume that all the remaining oxide lies behind the same 100 ohm, as in a small test structure. They do not describe the 0.10 cm² chip: the tunnelling current through its intact 2 nm oxide is roughly of the order of milliamperes and could not be fed through such a resistance without losing a sizeable part of the supply voltage. On a chip the series resistance of a spot is local, and only the oxide that shares it ages more slowly.

## The example beside real oxides

A slope a little above 1 and a voltage exponent of a few tens are rough typical values for oxides near 2 nm. The 1000 s at stress is an assumed round value, not a fit to a process. Voltage divided by thickness gives 14 MV/cm at stress and 8 MV/cm in use; these figures ignore the potential drops in the gate and substrate. Tunnelling through the intact oxide drives the wear and is contained in $\eta$. With cells of about 1 nm² the chip has $10^{13}$ of them, so the finite cell number is negligible. The extrapolation to use conditions has a large effect. An exponent of 42 instead of 44 raises $\Lambda$ at ten years to 0.076 and $F_2$ by a factor of 18. Running 10 K warmer, with an assumed activation energy of 0.6 eV, divides the lifetime by 1.5 and triples $F_2$. The lifetimes in years are therefore illustrations. The limiting slope $k\beta$ does not depend on $\eta$ and is untouched by these two errors. Departures from the model's assumptions can change it in a real device. If one spot can trigger another, (23) shows that even a small companion probability governs the slope of $F_2$ at sufficiently low failure. A minority of weak places with a first-failure slope below $\beta$ also lowers the limit, because their share of $\Lambda$ dominates at early times. Finally, the model counts the appearance of spots, not their later growth. Where the current through a single spot rises gradually until the circuit fails, the time to failure needs a separate description of that growth. The remaining values are in the numerical output that follows.

## Table of computed values

```
Oxide thickness: 2.0 nm; first-failure slope beta: 1.30
Stress and use voltage: 2.8 V, 1.6 V
Voltage/thickness, stress and use: 14.0, 8.0 MV/cm
Temperature: 398 K; voltage exponent: 44
Test capacitor: 100 um2, eta at stress 1000 s
Chip gate area: 0.10 cm2; area ratio 1.000e+05
Voltage acceleration factor: 4.939e+10
Capacitor eta at use voltage: 4.939e+13 s
Chip eta at use voltage: 7.039e+09 s = 223.1 years
Mean number of spots after 10 years: 0.01766
k=1: F_k after service 1.7508e-02, leading term 1.7663e-02
k=2: F_k after service 1.5416e-04, leading term 1.5599e-04
k=3: F_k after service 9.0631e-07, leading term 9.1839e-07
k=1: local slope 1.3000, low-failure limit 1.30
k=2: local slope 2.5849, low-failure limit 2.60
k=3: local slope 3.8828, low-failure limit 3.90
k=1: life at F=1e-04: 0.187 years, low-F formula 0.187 years
k=2: life at F=1e-04: 8.459 years, low-F formula 8.428 years
k=3: life at F=1e-04: 33.844 years, low-F formula 33.289 years
Life gain k=2 over k=1: 45.3; k=3 over k=1: 181.1
Mean  0.01: F_2 = 4.9668e-05, slopes k=2,3: 2.591, 3.890
Mean  0.10: F_2 = 4.6788e-03, slopes k=2,3: 2.520, 3.803
Mean  1.00: F_2 = 2.6424e-01, slopes k=2,3: 2.118, 3.106
Mean 10.00: F_2 = 9.9950e-01, slopes k=2,3: 1.555, 1.809
F_2 growth when chip area doubles: 3.953
Random cells: 40000 devices of 200 cells
F_2 at t=eta: sampled 0.2634, formula 0.2642
Largest sampled-minus-formula difference: 0.0030
Cell area 1 nm2: 1.0e+13 cells, relative F_2 change -9.9e-14
Thickness spread 0.02 nm, 0.2 nm per decade of life
  spread of ln(mean): 0.299; F_2 factor 1.091
Companion probability q: 1e-03; crossover mean 2q: 2e-03
  F_2 1.7152e-04, factor 1.113, local slope 2.453
  slope at mean 1e-6: 1.3006
Spot current 10 uA through 100 ohm: drop 1.0 mV
  aging-rate factor 0.9729; low-failure F_2 factor 0.9694
Voltage exponent lower by 2: mean 0.0757, F_2 factor 17.7
Warmer by 10 K, activation 0.6 eV: life divided by 1.535
  F_2 factor 3.02
```
